# How far the quasi-steady law overestimates internal oxidation depth

A sheet of copper containing a little aluminium is held hot while its surface is kept saturated with oxygen. Oxygen dissolves in the copper, diffuses inward and meets aluminium, which it turns into small alumina particles. A front separates the oxidized zone from alloy that oxygen has not reached. A simple estimate of its depth treats the oxygen profile behind it as steady at each instant. But the zone is growing, and the newly added metal must be filled with dissolved oxygen as well as oxide. How much does this storage slow the front?

## The estimate

Let \(x\) be the distance from a flat surface and \(\xi(t)\) the front depth, with \(\xi(0)=0\). The dissolved oxygen \(c(x,t)\) and the solute content \(N_B\) are atomic fractions. Both refer to the same number of metal atoms per volume, so that number cancels from the balances below. Fluxes are therefore written in units of atomic fraction times velocity.

The surface is held at \(c=N_s\), and the oxygen diffusivity \(D\) is constant. Each solute atom binds \(\nu\) oxygen atoms, with \(\nu=3/2\) for alumina. The solute does not move. The oxide is taken to be so stable that no free solute remains behind the front and no free oxygen passes it, so \(c(\xi,t)=0\). One ratio will control the answer:

\[
S=\frac{N_s}{\nu N_B}.
\]

It compares dissolved oxygen at the surface with the oxygen-binding capacity of the alloy.

If the profile is steady, it is a straight line from \(N_s\) to zero, and the inward flux is \(DN_s/\xi\) everywhere. An advance \(d\xi\) consumes \(\nu N_B\,d\xi\) of oxygen, so

\[
\nu N_B\frac{d\xi}{dt}=\frac{DN_s}{\xi}
\quad\Longrightarrow\quad
\xi\frac{d\xi}{dt}=SD
\quad\Longrightarrow\quad
\xi_q^2=2SDt .
\]

The subscript \(q\) marks the quasi-steady result.

Now let the line stretch as the front moves. At fixed \(x\), the concentration \(N_s(1-x/\xi)\) rises at the rate

\[
\frac{\partial c}{\partial t}=N_s\frac{x}{\xi^2}\frac{d\xi}{dt}.
\]

This oxygen is left behind on the way in, so the inward flux \(J\) falls with depth: \(J(x)=J(\xi)+\int_x^\xi (\partial c/\partial t)\,dx'\).

The concentration drop across the zone fixes the average of the flux over depth. Since \(J=-D\,\partial c/\partial x\), that average is \(DN_s/\xi\), whatever the shape of the profile. Averaging the expression for \(J(x)\) and exchanging the order of integration gives

\[
\frac{DN_s}{\xi}=J(\xi)+\frac1\xi\int_0^\xi x\,\frac{\partial c}{\partial t}\,dx
\approx J(\xi)+\frac{N_s}{3}\frac{d\xi}{dt}.
\]

The factor \(x\) appears because oxygen stored at depth \(x\) had to cross every plane between the surface and \(x\). Only \(J(\xi)\) feeds the reaction, so \(J(\xi)=\nu N_B\,d\xi/dt\), and

\[
\nu N_B\left(1+\frac S3\right)\frac{d\xi}{dt}\approx\frac{DN_s}{\xi},
\qquad
\xi^2\approx\frac{2SDt}{1+S/3}.
\]

For small \(S\), the squared depth is smaller than the quasi-steady value by the relative amount \(S/3\).

A plain inventory suggests a different number. The straight profile holds \(N_s\xi/2\) of dissolved oxygen against \(\nu N_B\xi\) of bound oxygen, a ratio of \(S/2\). Using \(S/2\) as the correction would assume that the surface flux equals \(DN_s/\xi\). For a nearly straight profile it exceeds the front flux by about \((N_s/2)\,d\xi/dt\), and so exceeds the average flux by about \((1/2-1/3)N_s\,d\xi/dt\). The surface takes up somewhat more oxygen than the straight line says, and this supplies part of the storage.

## An exact balance

The estimate used an approximate profile. To control it, start from the full problem,

\[
\frac{\partial c}{\partial t}=D\frac{\partial^2c}{\partial x^2}\quad(0<x<\xi),
\qquad
\nu N_B\frac{d\xi}{dt}=-D\left.\frac{\partial c}{\partial x}\right|_{\xi},
\]

with \(c(0,t)=N_s\) and \(c(\xi,t)=0\). Multiply the diffusion equation by \(x\) and integrate over the zone. On the left, the time derivative may be taken outside the integral, because the extra term from the moving limit, \(\xi\,c(\xi,t)\,d\xi/dt\), vanishes. On the right, integrate by parts:

\[
\frac{d}{dt}\int_0^\xi xc\,dx
=D\left[x\frac{\partial c}{\partial x}-c\right]_0^\xi
=D\xi\left.\frac{\partial c}{\partial x}\right|_\xi+DN_s .
\]

The front condition turns the first term on the right into \(-\nu N_B\,\xi\,d\xi/dt\). Integrating from \(t=0\), when the zone has no thickness, gives

\[
\frac{\nu N_B\,\xi^2}{2}+\int_0^\xi xc\,dx=DN_st .
\]

The quasi-steady law drops the integral. To compare the two, define

\[
R=\frac{\xi^2}{2SDt},\qquad
\delta=1-R,\qquad
m=\int_0^1 s\,\frac{c(s\xi,t)}{N_s}\,ds .
\]

Here \(\delta\) is the deficit of the squared depth relative to \(\xi_q^2\). The integral in the balance equals \(N_s\xi^2m\). After division by \(DN_st\), the first term becomes \(R\) and the second \(m\xi^2/(Dt)=2SmR\). Hence

\[
R\,(1+2Sm)=1 .
\]

A straight profile has \(m=\int_0^1 s(1-s)\,ds=1/6\), which returns \(R=1/(1+S/3)\). What remains is to find how far \(m\) departs from \(1/6\).

## The exact profile

The problem contains no fixed length, so try \(c=F(\eta)\) with \(\eta=x/(2\sqrt{Dt})\). The derivatives are \(\partial c/\partial t=-\eta F'/(2t)\) and \(D\,\partial^2c/\partial x^2=F''/(4t)\), so

\[
F''+2\eta F'=0,\qquad F'\propto e^{-\eta^2}.
\]

The front sits at a constant \(\eta=\gamma\), which means \(\xi=2\gamma\sqrt{Dt}\). Fitting the two boundary values gives

\[
c=N_s\left[1-\frac{\operatorname{erf}(\eta)}{\operatorname{erf}(\gamma)}\right].
\]

For the front condition we need \(d\xi/dt=\gamma\sqrt{D/t}\) and the slope of \(c\) at \(\eta=\gamma\):

\[
\nu N_B\,\gamma\sqrt{\frac Dt}
=N_s\sqrt{\frac{D}{\pi t}}\;\frac{e^{-\gamma^2}}{\operatorname{erf}\gamma}
\quad\Longrightarrow\quad
S=\sqrt\pi\,\gamma\,e^{\gamma^2}\operatorname{erf}\gamma .
\]

The right side rises steadily from zero without limit, so each \(S>0\) has one root \(\gamma\). The squared depth is \(4\gamma^2Dt\), and therefore \(R=2\gamma^2/S\). This ratio does not depend on time. Storage leaves the growth parabolic and changes only the rate constant, so a straight plot of \(\xi^2\) against \(t\) cannot reveal the error.

To expand for small \(S\), set \(h(\gamma)=\sqrt\pi\,e^{\gamma^2}\operatorname{erf}\gamma\). Differentiation gives \(h'=2\gamma h+2\). Insert \(h=\sum_{k\ge0}h_k\gamma^{2k+1}\) and match powers: \(h_0=2\) and \((2k+1)h_k=2h_{k-1}\). Thus \(h_k=2^{k+1}/(2k+1)!!\), where \((2k+1)!!=1\cdot3\cdot5\cdots(2k+1)\). With \(y=2\gamma^2=RS\), the relation \(S=\gamma h\) becomes

\[
S=y+\frac{y^2}{3}+\frac{y^3}{15}+\cdots .
\]

Now put \(y=S+aS^2+bS^3+\cdots\). The coefficient of \(S^2\) requires \(a+1/3=0\). That of \(S^3\) requires \(b+2a/3+1/15=0\), so \(b=2/9-1/15=7/45\). Dividing \(y\) by \(S\),

\[
R=1-\frac S3+\frac{7S^2}{45}+O(S^3).
\]

The depth itself goes as \(\sqrt R\), so it is smaller by \(S/6\) to leading order.

## Bounds on the error

The series says what happens as \(S\to0\). Two inequalities hold for every positive \(S\).

The profile falls with depth, so \(F'<0\), and the equation \(F''=-2\eta F'\) then makes \(F''\) positive inside the zone. A convex curve lies below its chord, so \(m<1/6\). The exact balance gives \(R>1/(1+S/3)\).

For the other side, every term of the series for \(S\) is positive, so \(S>y+y^2/3\). Substituting \(y=RS\) and dividing by \(S\) gives \(1>R+SR^2/3\), or \(\delta>SR^2/3\). Using the lower limit on \(R\) just found,

\[
\frac{S/3}{(1+S/3)^2}<\delta<\frac{S/3}{1+S/3}.
\]

Both sides approach \(S/3\) for small \(S\), which proves the leading term without relying on the size of omitted terms. The upper bound also shows that \(S/3\) itself always overstates the deficit in this model.

The opposite limit, \(S\gg1\), describes an alloy with too little solute to hold back the oxygen. Then \(\operatorname{erf}\gamma\to1\), and the root condition becomes \(S\approx\sqrt\pi\,\gamma e^{\gamma^2}\). Its logarithm gives \(\gamma^2\approx\ln S\) to leading order, hence \(\xi^2\approx4Dt\ln S\). The approach is slow, because the next term is \(-\ln(\sqrt\pi\,\gamma)\): at \(S=100\) the root is \(\gamma^2=3.43\) against \(\ln S=4.61\), so this form gives the trend rather than a usable number. The quasi-steady law would make \(\xi^2\) proportional to \(S\), which fails badly here: most oxygen now goes into filling the metal, and the front only marks the dilute leading edge of that diffusion.

## One hour in dilute copper–aluminium

Take \(T=1273\) K, \(D=2\times10^{-5}\) cm²/s, \(N_s=10^{-4}\) and \(N_B=10^{-3}\), or 0.1 atomic per cent aluminium. These are rough typical values. The binding capacity is \(1.5\times10^{-3}\), so

\[
S=\frac{10^{-4}}{1.5\times10^{-3}}=0.0667 .
\]

After 3600 s the quasi-steady law gives

\[
\xi_q^2=2(0.0667)(2\times10^{-5})(3600)=9.60\times10^{-3}\ \text{cm}^2,
\]

or \(\xi_q=979.8\) µm (0.980 mm). Solving the root condition numerically gives \(\gamma=0.1806\). Since \(\sqrt{Dt}=0.2683\) cm, the exact depth within the model is \(2(0.1806)(0.2683)=0.0969\) cm, or 969.2 µm (0.969 mm).

The difference is 10.6 µm, against 10.9 µm from the estimate \(\xi_qS/6\). For the squared depth, the deficit is 2.155%, while \(S/3\) gives 2.222%. The bounds place it between 2.127% and 2.174%, and the series through \(S^2\) gives 2.153%. The extra digits compare formulas for fixed inputs; they do not claim that a real depth is known so well.

Other values of \(S\), with \(\gamma\) again found numerically, show where the simple estimate wears out:

| \(S\) | exact \(\delta\) | \(S/3\) |
|---:|---:|---:|
| 0.01 | 0.332% | 0.333% |
| 0.10 | 3.19% | 3.33% |
| 0.50 | 13.6% | 16.7% |
| 1.00 | 23.1% | 33.3% |

At \(S=1\) the upper bound gives 25%, much nearer than \(S/3\). Keeping the denominator \(1+S/3\) therefore costs nothing and extends the useful range.

## When the solute moves

A very small \(S\) does not guarantee that the corrected law is better. It also means slow front motion, which gives solute time to diffuse toward the front. Let the solute diffusivity be \(D_B\), and define \(\varphi=D/D_B\) and \(z=\gamma\sqrt\varphi\). Ahead of the front the free solute fraction \(b\) obeys its own diffusion equation, with \(b=0\) at the front and \(b=N_B\) far away:

\[
b=N_B\left[1-\frac{\operatorname{erfc}\!\left(x/(2\sqrt{D_Bt})\right)}{\operatorname{erfc}z}\right].
\]

Both reactants now vanish at the front, so their arriving fluxes must match in the ratio \(\nu\):

\[
N_s\sqrt{\frac{D}{\pi t}}\frac{e^{-\gamma^2}}{\operatorname{erf}\gamma}
=\nu N_B\sqrt{\frac{D_B}{\pi t}}\frac{e^{-z^2}}{\operatorname{erfc}z}.
\]

Rearranging, and multiplying numerator and denominator by \(\sqrt\pi\,\gamma\),

\[
S=\frac{\sqrt\pi\,\gamma e^{\gamma^2}\operatorname{erf}\gamma}
{\sqrt\pi\,z e^{z^2}\operatorname{erfc}z}.
\]

For large \(z\), integration by parts gives \(\sqrt\pi\,ze^{z^2}\operatorname{erfc}z\approx1-1/(2z^2)\). The immobile-solute condition is recovered, but with \(S\) replaced by \(S[1-1/(2z^2)]\). When \(S\) is also small, \(2\gamma^2\approx S\), so \(1/(2z^2)\approx D_B/(DS)\). Solute motion lowers the squared depth by about this further fraction.

The storage correction is the larger of the two only if \(S/3>D_B/(DS)\), that is, \(S^2>3D_B/D\). With a rough \(D_B=3\times10^{-9}\) cm²/s, the right side is \(4.5\times10^{-4}\), while \(S^2=4.4\times10^{-3}\). Solving the full condition gives a further change of −0.224%, about a tenth of the storage correction.

Ten times more aluminium reverses the order. Then \(S=0.00667\), the storage term is about 0.2%, and the solute term is about 2%. Correcting for storage alone would then miss the larger of these two effects.

## What a measurement could show

Several other effects can be sized for the same one-hour case. Alumina particles block oxygen. Around an impermeable sphere of radius \(a\) in a far concentration gradient \(G\), the concentration, measured from its value at the centre plane, is \(G(r+a^3/2r^2)\cos\theta\). Its radial slope vanishes at \(r=a\), as an impermeable surface requires, and the concentration there is \(\tfrac32Ga\cos\theta\). By the divergence theorem, the gradient integrated over the metal is reduced, for each sphere, by the surface integral of concentration times the normal component along \(G\):

\[
\frac32Ga^3\int\cos^2\theta\,d\Omega
=\frac32G\left(\frac{4\pi a^3}{3}\right).
\]

A small volume fraction \(f\) of well-separated oxide spheres thus lowers the flux by about \(3f/2\); other particle shapes would change the factor. With rough molar volumes of 13 cm³ of oxide per mole of aluminium and 7 cm³ per mole of copper, \(f=10^{-3}(13/7)=0.186\%\), and blocking alone lowers the squared depth by 0.28%. The oxide also takes more room than the aluminium it came from. If aluminium in the alloy has the molar volume of copper, the zone swells by \(10^{-3}(13-7)/7=0.09\%\), which raises the squared thickness of the oxidized zone by the same fraction and offsets about a third of the blocking.

Particle surfaces may also hold oxygen beyond the oxide composition. Suppose, for scale, that particles of 50 nm radius trap \(10^{15}\) atoms/cm². The oxide contains about \(6.95\times10^{22}\) oxygen atoms/cm³, and a sphere has surface-to-volume ratio \(3/a\). Relative to the oxygen bound in the oxide, the added capacity is

\[
\frac{3(10^{15})}{(5\times10^{-6})(6.95\times10^{22})}=0.0086,
\]

which lowers the squared depth by 0.86%. Finer particles would trap more in inverse proportion to their radius: at the same trap density the effect equals the storage correction near 20 nm radius and reaches about 8% at 5 nm. Imperfect oxide stability matters far less: if binding at the front lowers the free energy of oxygen by an assumed 200 kJ/mol relative to dissolved oxygen at the surface, the free oxygen left there is about \(e^{-200000/(8.314\times1273)}=6\times10^{-9}\) of the surface value.

The kind of oxide matters more. Near a surface saturated with oxygen, the mixed oxide CuAlO₂ may form instead of alumina. It binds two oxygen atoms per aluminium atom rather than 3/2, so if it filled the whole zone the squared depth would fall by about a quarter. An outer layer is enough to outweigh storage: if CuAlO₂ formed wherever the dissolved oxygen exceeds 0.6 of \(N_s\), a quasi-steady balance over the two layers lowers the squared depth by about 4%, and by about 16% for a threshold of 0.2. The example assumes that only alumina forms.

Temperature is demanding too. If \(DN_s\) varies as \(e^{-Q/R_gT}\), with gas constant \(R_g\) and a rough \(Q=200\) kJ/mol, a rise of 1 K increases the squared depth by 1.5%. An error of about one and a half kelvin is therefore as large as the whole storage correction. One extra minute at temperature adds 1.7%. A single depth measurement is unlikely to isolate the correction without unusually close control of these quantities. It still matters as a bias: inferring \(DN_s\) from the quasi-steady law gives a value about 2% too low in this example.

Internal oxidation of dilute copper–aluminium is used to make dispersion-strengthened copper, and the alloy may be a powder rather than a thick sheet. Geometry then matters much more than storage. For a sphere of radius \(a\), the quasi-steady balance at front radius \(r\) is \(-\nu N_Br^2\,dr/dt=DN_s/(1/r-1/a)\). Integrating from \(r=a\) to the centre gives

\[
SDt=\int_0^a\left(r-\frac{r^2}{a}\right)dr=\frac{a^2}{6},
\]

one third of the time the flat law predicts for depth \(a\). The storage correction also changes with shape. Weighting the diffusion equation by \(r-r^2/a\) gives, at complete oxidation, \(SDt=a^2/6+S\int_0^a(r-r^2/a)(c/N_s)\,dr<(1+S)a^2/6\). Near the end the sphere is almost filled to \(N_s\), and for \(S=0.0667\) the time is longer by about 5.8%, against 2.2% for a flat front. The flat result applies to a sheet oxidized from both faces until the fronts meet, provided the solute is immobile. It ceases to apply if the oxide joins into a continuous layer that shuts oxygen out. For a flat front under these conditions, the relative storage correction depends on \(S\) alone, even when rough values of \(D\) leave the absolute depth uncertain.
